# Mean energy change per collision in the exponential-down model: a numerical check

```python
# Result under test: for exponential-down collisions and a constant density of
# states, far above the lowest energy, the mean energy change per collision is
#     mean = -alpha^2 / (alpha + kT).
# alpha : mean size of a downward step          kT : thermal energy of the bath
# b     : mean size of an upward step, 1/b = 1/alpha + 1/kT
# C(E)  : prefactor of the downward law, found here from normalisation
# All energies are in meV unless a name or label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_triangular


def collision_model(energy, alpha, kT, ln_density):
    """Solve normalisation with detailed balance on a uniform energy grid.

    Returns C, the matrix of probabilities (row = start, column = end),
    and the matrix of energy changes.
    """
    weight = np.full(energy.size, energy[1] - energy[0])
    weight[[0, -1]] *= 0.5
    change = energy[None, :] - energy[:, None]
    upward = change > 0
    ln_boltz = ln_density - energy / kT
    exponent = np.where(
        upward,
        -change / alpha + ln_boltz[None, :] - ln_boltz[:, None],
        change / alpha)
    kernel = np.exp(exponent) * weight[None, :]
    down_sum = np.where(upward, 0.0, kernel).sum(axis=1)
    system = np.triu(kernel, 1) + np.diag(down_sum)
    C = solve_triangular(system, np.ones(energy.size))
    prob = kernel * np.where(upward, C[None, :], C[:, None])
    return C, prob, change


def up_step(alpha, kT, growth=0.0):
    """Mean upward step when the density of states grows as exp(growth*E)."""
    return 1.0 / (1.0 / alpha + 1.0 / kT - growth)


def mean_formula(alpha, kT):
    return -alpha**2 / (alpha + kT)


# ---- constant density: several ratios alpha/kT, C not assumed constant ----
worst = 0.0
for a_test, kT_test in [(20.0, 100.0), (60.0, 60.0), (200.0, 40.0)]:
    b_test = up_step(a_test, kT_test)
    grid = np.arange(0.0, 15 * a_test + 20 * b_test, b_test / 20)
    C, prob, change = collision_model(grid, a_test, kT_test, 0 * grid)
    i = int(np.argmin(abs(grid - 15 * a_test)))
    numeric = prob[i] @ change[i]
    error = abs(numeric / mean_formula(a_test, kT_test) - 1)
    worst = max(worst, error)
    # the quadrature error is about (grid step)^2/(12 alpha b) < 3e-4
    assert error < 1e-3
    assert abs(C[i] * (a_test + b_test) - 1) < 1e-3

# ---- example inputs (rough typical values for silane in nitrogen) ----
T = 900.0
alpha = 50.0
E_ref = 2500.0
pressure_torr = 1.0
diameter_nm = 0.4
mass_silane_u, mass_nitrogen_u = 32.0, 28.0
meV = const.e * 1e-3
kT = const.k * T / meV
b = up_step(alpha, kT)
mean = mean_formula(alpha, kT)
p_down = (alpha + kT) / (alpha + 2 * kT)
rms = np.sqrt(2 * (alpha**2 - alpha * b + b**2))

# ---- moments from the grid solution for the example ----
step = 2.0
grid = np.arange(0.0, 4000.0 + step / 2, step)
C, prob, change = collision_model(grid, alpha, kT, 0 * grid)
mean_at = (prob * change).sum(axis=1)
ref = int(round(E_ref / step))
row, jump = prob[ref], change[ref]
down, up = jump < 0, jump > 0
half_stay = row[ref] / 2      # the zero-jump cell is shared by both sides
grid_down = row[down].sum() + half_stay
grid_up = row[up].sum() + half_stay
grid_down_step = row[down] @ jump[down] / grid_down
grid_up_step = row[up] @ jump[up] / grid_up
assert np.all(C[:-1] > 0)
assert abs(mean_at[ref] / mean - 1) < 1e-3
assert abs(grid_down / p_down - 1) < 1e-3
assert abs(grid_down_step / -alpha - 1) < 2e-3
assert abs(grid_up_step / b - 1) < 2e-3
assert abs(np.sqrt(row @ jump**2) / rms - 1) < 1e-3

# ---- limits of low and high bath temperature ----
assert abs(mean_formula(alpha, 1e-4 * alpha) / -alpha - 1) < 2e-4
assert abs(mean_formula(alpha, 1e4 * alpha) * 1e4 / -alpha - 1) < 2e-4

# ---- effect of the floor at E = 0 ----
E_low = 8 * alpha
low = int(round(E_low / step))
delta = np.exp(-E_low / alpha)
c_floor = (alpha + b) / (alpha + 2 * b)
a_joint = alpha * b / (alpha + b)
shift_formula = delta / (alpha + b) * (
    alpha * (alpha + E_low) - c_floor * (alpha**2 - a_joint**2))
shift_grid = mean_at[low] - mean_at[ref]
assert abs(shift_grid / shift_formula - 1) < 0.02
assert mean_at[0] > 0
k = int(np.argmax(mean_at < 0))
E_cross = grid[k - 1] + step * mean_at[k - 1] / (mean_at[k - 1] - mean_at[k])

# ---- a population started at E_ref: uniform fall, then equilibrium ----
population = np.zeros(grid.size)
population[ref] = 1.0
n_early, n_late = 30, 600
for n in range(1, n_late + 1):
    population = population @ prob
    if n == n_early:
        early_mean = population @ grid
late_mean = population @ grid
assert abs((early_mean - E_ref) / (n_early * mean) - 1) < 2e-3
assert abs(late_mean / kT - 1) < 2e-3

# ---- neglected effect: growth of the density of states of silane ----
quanta = np.array([270.0, 120.0])     # rough stretch and bend quanta
copies = np.array([4, 5])


def smooth_ln_density(n_rotors):
    """Steepest-descent ln(density of states) of harmonic modes, as a spline.

    Each classical rotor adds a factor beta^(-1/2) to the partition function;
    constant factors are dropped for rotors, as only the slope is used.
    """
    beta = np.geomspace(12e-3, 0.8e-3, 600)[:, None]
    x = beta * quanta
    ln_q = -(copies * np.log1p(-np.exp(-x))).sum(axis=1)
    energy = (copies * quanta / np.expm1(x)).sum(axis=1)
    var = (copies * quanta**2 * np.exp(x) / np.expm1(x)**2).sum(axis=1)
    beta = beta[:, 0]
    ln_q = ln_q - 0.5 * n_rotors * np.log(beta)
    energy = energy + 0.5 * n_rotors / beta
    var = var + 0.5 * n_rotors / beta**2
    return CubicSpline(
        energy, ln_q + beta * energy - 0.5 * np.log(2 * np.pi * var))


vib = smooth_ln_density(0)
unit = 30.0                           # common divisor of both quanta
levels = np.zeros(130)
levels[0] = 1
for quantum, number in zip(quanta, copies):
    skip = int(round(quantum / unit))
    for _ in range(number):
        for u in range(skip, levels.size):
            levels[u] += levels[u - skip]


def smooth_count(first, last):
    e = np.linspace((first - 0.5) * unit, (last - 0.5) * unit, 4001)
    y = np.exp(vib(e))
    return float(((y[1:] + y[:-1]) / 2 * np.diff(e)).sum())


count_low, count_high = levels[47:83].sum(), levels[83:119].sum()
smooth_low, smooth_high = smooth_count(47, 83), smooth_count(83, 119)
assert abs(smooth_low / count_low - 1) < 0.05
assert abs((smooth_high / smooth_low) / (count_high / count_low) - 1) < 0.02

growth = float(vib(E_ref, 1))
mean_vib = up_step(alpha, kT, growth) - alpha
grid_vib = np.arange(800.0, 4500.0 + step / 2, step)
C_v, prob_v, change_v = collision_model(grid_vib, alpha, kT, vib(grid_vib))
j = int(round((E_ref - grid_vib[0]) / step))
mean_vib_grid = prob_v[j] @ change_v[j]
assert abs(mean_vib_grid / mean_vib - 1) < 0.01
growth_rot = float(smooth_ln_density(3)(E_ref, 1))
mean_rot = up_step(alpha, kT, growth_rot) - alpha

# ---- collision rate and rate of energy loss ----
torr = const.atm / 760
density = pressure_torr * torr / (const.k * T)
reduced = (mass_silane_u * mass_nitrogen_u
           / (mass_silane_u + mass_nitrogen_u) * const.atomic_mass)
speed = np.sqrt(8 * const.k * T / (np.pi * reduced))
rate = density * speed * np.pi * (diameter_nm * 1e-9)**2
to_wavenumber = meV / (const.h * const.c * 100)

print(f"bath temperature: {T:.0f} K")
print(f"alpha: {alpha:.1f} meV")
print(f"kT: {kT:.2f} meV")
print(f"mean upward step b: {b:.2f} meV")
print(f"share of downward collisions: {p_down:.4f}")
print(f"share of upward collisions: {1 - p_down:.4f}")
print(f"mean energy change, formula: {mean:.2f} meV")
print(f"mean energy change, grid solution: {mean_at[ref]:.2f} meV")
print(f"mean energy change, formula: {mean * to_wavenumber:.1f} cm^-1")
print(f"rms energy change: {rms:.1f} meV")
print(f"largest relative error, three alpha/kT ratios: {worst:.1e}")
print(f"start energy of population: {E_ref / 1000:.2f} eV")
print(f"mean energy after {n_early} collisions: {early_mean / 1000:.3f} eV")
print(f"same from uniform fall: {(E_ref + n_early * mean) / 1000:.3f} eV")
print(f"mean energy after {n_late} collisions: {late_mean:.2f} meV")
print(f"collisions to lower the mean by 1 eV: {1000 / -mean:.0f}")
print(f"floor shift at E = {E_low:.0f} meV, formula: {shift_formula:.4f} meV")
print(f"floor shift at E = {E_low:.0f} meV, grid: {shift_grid:.4f} meV")
print(f"energy where the mean change is zero: {E_cross:.0f} meV")
print(f"exp(-E/alpha) at the start energy: {np.exp(-E_ref / alpha):.1e}")
print(f"stretch quantum (4 modes): {quanta[0]:.0f} meV")
print(f"bend quantum (5 modes): {quanta[1]:.0f} meV")
print(f"states counted, 1.395 to 2.475 eV: {count_low:.0f}")
print(f"states from smooth density, same range: {smooth_low:.0f}")
print(f"slope of ln(density), vibration: {growth * 1000:.2f} per eV")
print(f"1/kT for comparison: {1000 / kT:.2f} per eV")
print(f"mean change with vibrational growth, local: {mean_vib:.2f} meV")
print(f"mean change with vibrational growth, grid: {mean_vib_grid:.2f} meV")
print(f"reduction of size by vibration: {100 * (1 - mean_vib / mean):.1f} %")
print(f"slope with three active rotors: {growth_rot * 1000:.2f} per eV")
print(f"mean change with rotors too: {mean_rot:.2f} meV")
for a_other in (30.0, 80.0):
    print(f"mean change for alpha = {a_other:.0f} meV: "
          f"{mean_formula(a_other, kT):.2f} meV")
print(f"pressure: {pressure_torr:.1f} Torr")
print(f"collision diameter: {diameter_nm:.1f} nm")
print(f"mean relative speed: {speed:.0f} m/s")
print(f"collision rate: {rate:.2e} per s")
print(f"rate of energy loss, constant density of states: {-mean * rate * 1e-9:.3f} eV per microsecond")
print("finished without a failed check")
```

Printed output:

```
bath temperature: 900 K
alpha: 50.0 meV
kT: 77.56 meV
mean upward step b: 30.40 meV
share of downward collisions: 0.6219
share of upward collisions: 0.3781
mean energy change, formula: -19.60 meV
mean energy change, grid solution: -19.59 meV
mean energy change, formula: -158.1 cm^-1
rms energy change: 61.7 meV
largest relative error, three alpha/kT ratios: 1.9e-04
start energy of population: 2.50 eV
mean energy after 30 collisions: 1.912 eV
same from uniform fall: 1.912 eV
mean energy after 600 collisions: 77.55 meV
collisions to lower the mean by 1 eV: 51
floor shift at E = 400 meV, formula: 0.0874 meV
floor shift at E = 400 meV, grid: 0.0874 meV
energy where the mean change is zero: 56 meV
exp(-E/alpha) at the start energy: 1.9e-22
stretch quantum (4 modes): 270 meV
bend quantum (5 modes): 120 meV
states counted, 1.395 to 2.475 eV: 889294
states from smooth density, same range: 898971
slope of ln(density), vibration: 2.44 per eV
1/kT for comparison: 12.89 per eV
mean change with vibrational growth, local: -17.16 meV
mean change with vibrational growth, grid: -17.19 meV
reduction of size by vibration: 12.4 %
slope with three active rotors: 2.91 per eV
mean change with rotors too: -16.65 meV
mean change for alpha = 30 meV: -8.37 meV
mean change for alpha = 80 meV: -40.62 meV
pressure: 1.0 Torr
collision diameter: 0.4 nm
mean relative speed: 1130 m/s
collision rate: 6.09e+06 per s
rate of energy loss, constant density of states: 0.119 eV per microsecond
finished without a failed check
```
